# How long does an electron feel a tunnel barrier?

**Question.** An electron tunnels through a barrier 1 nm wide whose top lies 1 eV above the electron's energy. On what time scale does the tunnelling respond to a change of the barrier, and how does that time depend on width, height and mass?

**Answer.** About 1.7 fs. The time grows in proportion to the width and to the square root of the mass, and falls as the inverse square root of the height. These statements hold for a barrier thick enough to be nearly opaque.

## What is being timed

Let the electron have energy \(E\), measured from the bottom of the band in the electrode, and let the rectangular barrier have top \(V_0\) and width \(d\). The height that matters is

\[
\phi=V_0-E .
\]

Here "a 1 eV barrier" means \(\phi=1\) eV. If 1 eV were the full height \(V_0\) and the electron had \(E=0.5\) eV, the formula below would give 2.4 fs instead.

Under the barrier a stationary state obeys \(-(\hbar^2/2m)\psi''=-\phi\,\psi\). Its solutions are \(e^{\pm\kappa x}\), with

\[
\kappa=\frac{\sqrt{2m\phi}}{\hbar}.
\]

These are real exponentials, so no wave crest can be followed across the barrier. A clock has to be supplied from outside. The Büttiker-Landauer clock is a small oscillation of the barrier top, \(V(t)=V_0+V_1\cos\omega t\). If the oscillation is slow, each electron meets an almost static barrier. If it is fast, the electron feels many cycles, and gaining or losing a quantum \(\hbar\omega\) appreciably changes how strongly its wave decays. The frequency separating the two regimes defines a time, which is a response time and not a measured moment of arrival.

## The crossover time

Inside the oscillating barrier,

\[
i\hbar\,\partial_t\psi=-\frac{\hbar^2}{2m}\psi''+(V_0+V_1\cos\omega t)\psi .
\]

Write \(\psi=\chi\,e^{-iz\sin\omega t}\) with \(z=V_1/\hbar\omega\). The time derivative of the exponential contributes \(\hbar\omega z\cos\omega t\,\psi=V_1\cos\omega t\,\psi\), which cancels the oscillating potential. Thus \(\chi\) obeys the static equation, and the wave entering from the left is \(\chi=e^{-\kappa x-iEt/\hbar}\). For \(z\ll1\),

\[
e^{-iz\sin\omega t}\approx1-iz\sin\omega t
=1+\frac z2e^{-i\omega t}-\frac z2e^{+i\omega t}.
\]

The factor \(e^{-i\omega t}\) raises the energy to \(E+\hbar\omega\), and \(e^{+i\omega t}\) lowers it to \(E-\hbar\omega\). The two sidebands therefore have relative amplitudes \(\pm V_1/(2\hbar\omega)\).

The incoming electron has energy \(E\) alone, so the sidebands must be nearly absent at the entrance \(x=0\). Free solutions at the sideband energies have to be added to cancel them there. These decay with

\[
\kappa_\pm=\frac{\sqrt{2m(\phi\mp\hbar\omega)}}{\hbar},
\]

because an electron that has gained energy sees a lower barrier. Small changes in the matching factors at the two faces are neglected for now. The sideband amplitude at the exit is then

\[
A_\pm=\pm\frac{V_1}{2\hbar\omega}\left(e^{-\kappa d}-e^{-\kappa_\pm d}\right).
\]

Dividing by the main amplitude \(A_0=e^{-\kappa d}\) gives

\[
\frac{A_\pm}{A_0}=\pm\frac{V_1}{2\hbar\omega}\left[1-e^{(\kappa-\kappa_\pm)d}\right].
\]

Since \(d\kappa/d\phi=m/(\hbar^2\kappa)\), a height change of \(\mp\hbar\omega\) gives, to first order,

\[
\kappa_\pm\approx\kappa\mp\frac{m\omega}{\hbar\kappa},
\qquad
(\kappa-\kappa_\pm)d\approx\pm\omega\tau,
\]

\[
\boxed{\tau=\frac{md}{\hbar\kappa}=d\sqrt{\frac{m}{2\phi}}}
\]

The sideband sizes are therefore

\[
\left|\frac{A_\pm}{A_0}\right|=\frac{V_1}{2\hbar\omega}\left|e^{\pm\omega\tau}-1\right| .
\]

For \(\omega\tau\ll1\) both ratios tend to \(V_1\tau/(2\hbar)\): the sidebands are equal, as for a slowly modulated transmission. For \(\omega\tau\gg1\), with \(\hbar\omega\) still below \(\phi\), the upper sideband dominates, because it tunnels through a lower barrier. To compare intensities \(I_\pm=|A_\pm|^2\), note that \(1-e^{-\omega\tau}=e^{-\omega\tau}(e^{\omega\tau}-1)\). The common factor cancels, and

\[
\frac{I_+-I_-}{I_++I_-}
=\frac{1-e^{-2\omega\tau}}{1+e^{-2\omega\tau}}
=\tanh\omega\tau .
\]

The crossover lies at \(\omega\tau\approx1\).

The expansion of \(\kappa_\pm\) has its own condition. The next term in \((\kappa-\kappa_\pm)d\) is \(\kappa d(\hbar\omega/\phi)^2/8\). From \(\phi=\hbar^2\kappa^2/2m\) one finds \(\omega\tau=\kappa d\,\hbar\omega/(2\phi)\), so at \(\omega\tau=1\) the neglected term equals \(1/(2\kappa d)\). It is small when \(\kappa d\gg1\), which is the meaning of "opaque" here. The incident energy must also be large compared with \(\hbar\omega\), so that the waves outside change little.

## The number

With \(\hbar^2/2m=0.03810\) eV nm²,

\[
\kappa=\sqrt{\frac{1\ \text{eV}}{0.03810\ \text{eV nm}^2}}=5.123\ \text{nm}^{-1},
\qquad \kappa d=5.12 .
\]

Using \(\hbar=0.6582\) eV fs,

\[
\frac{\hbar\kappa}{m}=\frac{2(\hbar^2/2m)\kappa}{\hbar}
=\frac{2(0.03810)(5.123)}{0.6582}\ \frac{\text{nm}}{\text{fs}}
=0.593\ \frac{\text{nm}}{\text{fs}},
\]

\[
\tau=\frac{1\ \text{nm}}{0.593\ \text{nm/fs}}=1.69\ \text{fs},
\]

or about 70 atomic units of time. The quantity \(\hbar\kappa/m\) equals the speed of a free electron with kinetic energy \(\phi\). It is a convenient scale, not a velocity that the electron has under the barrier.

The crossover quantum is \(\hbar/\tau=0.39\) eV. This is not very small compared with 1 eV, so a 1 nm barrier is only moderately opaque. At \(\omega\tau=1\) the unexpanded values are \(\kappa_+=4.00\) and \(\kappa_-=6.04\) nm\(^{-1}\); put into \(A_\pm\), they raise the asymmetry from \(\tanh1=0.762\) to 0.845. The matching factors at the faces lower it again: a solution of the oscillating-barrier problem with five coupled energies, \(E=5\) eV and \(V_1=0.002\) eV gives 0.747. The close agreement with \(\tanh1\) at 1 nm is thus partly a cancellation. Both errors shrink as the barrier thickens, but slowly: at 4 nm the unexpanded value is still 0.783, so the agreement in the table below also owes something to cancellation. These asymmetries compare squared amplitudes; currents carry an extra factor of the outside speed of each sideband, which at 1 nm raises the value to 0.763 for \(E=5\) eV and to 0.821 for \(E=1\) eV. In a 4 nm barrier, with all energies except \(\hbar\omega\) unchanged, \(\tau=6.74\) fs and the law was tested at four frequencies:

| \(\omega\tau\) | Coupled solution | \(\tanh\omega\tau\) |
|---|---|---|
| 0.25 | 0.244 | 0.245 |
| 0.50 | 0.461 | 0.462 |
| 1.00 | 0.762 | 0.762 |
| 1.50 | 0.907 | 0.905 |

## How it scales

The boxed formula gives \(\tau\propto d\,m^{1/2}\phi^{-1/2}\). At fixed height, 2 nm takes 3.4 fs. At fixed width, a barrier four times as high takes half as long. A higher barrier transmits far less, yet responds faster: \(\kappa\) grows as \(\sqrt\phi\), so a given shift of the height changes it less.

The transmission probability scales quite differently, mainly as \(e^{-2\kappa d}\). For \(E=5\) eV it is \(7.9\times10^{-5}\) in the example. A small probability therefore does not imply a long response time.

The formula must not be followed to \(\phi\to0\), where it diverges. There \(\kappa d\to0\) and the opaque condition fails. For 1 nm, \(\kappa d=1\) is reached already at \(\phi=(\hbar^2/2m)/d^2=0.038\) eV.

The opposite limit, a very thin barrier, can be worked out directly. Let \(k=\sqrt{2mE}/\hbar\), and let \(r\) and \(t\) be the reflected and transmitted amplitudes. Extend the transmitted wave \(te^{ikx}\) back to \(x=0\). When \(d\) is short compared with both \(1/k\) and \(1/\kappa\), its value there joins the wave on the left, \(1+r=t\). The slope changes by \((2m(V_0-E)d/\hbar^2)t\) across the barrier, and extending the outside wave back over \(d\) adds \(k^2d\,t=(2mEd/\hbar^2)t\). The total jump at \(x=0\) is therefore \((2mV_0d/\hbar^2)t\):

\[
ikt-ik(1-r)=\frac{2mV_0d}{\hbar^2}t .
\]

Inserting \(1-r=2-t\) gives \(2ik(t-1)=(2mV_0d/\hbar^2)t\), hence

\[
t=\left(1+\frac{imV_0d}{\hbar^2k}\right)^{-1}.
\]

For a slow modulation the transmitted amplitude follows the instantaneous height:

\[
t(V_0+V_1\cos\omega t')\approx t+V_1\cos\omega t'\,\frac{\partial t}{\partial V_0},
\]

where \(t'\) is the time. Half of the cosine goes to each sideband. Comparing the ratio with \(V_1\tau_s/(2\hbar)\) defines the slow response time

\[
\tau_s=\hbar\left|\frac{\partial\ln t}{\partial V_0}\right| .
\]

For the thin barrier this tends to \(md/(\hbar k)\) as \(d\to0\). The outside speed \(\hbar k/m\) has replaced \(\hbar\kappa/m\), and the time is the classical crossing time at the incident speed.

## What the two faces add

The same definition gives the first correction for an opaque barrier. At the entrance, keep the decaying wave \(a e^{-\kappa x}\) alone; the wave returning from the exit is smaller by \(e^{-2\kappa d}\). Continuity of value and slope requires

\[
1+r=a,\qquad ik(1-r)=-\kappa a .
\]

Multiplying the first equation by \(ik\) and adding the second gives \(2ik=(ik-\kappa)a\), so \(a=-2ik/(\kappa-ik)\). From here on \(t\) is the amplitude at the exit face; it differs from the earlier one only by the phase factor \(e^{ikd}\), which does not depend on \(V_0\) and so leaves \(\tau_s\) unchanged. At the exit, a wave of size \(s=ae^{-\kappa d}\) arrives and a fraction \(\rho\) is reflected:

\[
s(1+\rho)=t,\qquad \kappa s(\rho-1)=ikt .
\]

Multiplying the first by \(\kappa\) and subtracting the second gives \(2\kappa s=(\kappa-ik)t\). Together,

\[
t=-\frac{4ik\kappa}{(\kappa-ik)^2}\,e^{-\kappa d}.
\]

Now vary \(V_0\) at fixed \(E\), so that \(k\) is fixed and \(\partial\kappa/\partial V_0=m/(\hbar^2\kappa)\):

\[
\frac{\partial\ln t}{\partial\kappa}=\frac1\kappa-d-\frac{2}{\kappa-ik},
\qquad
\tau_s=\frac{m}{\hbar\kappa}\left|d-\frac1\kappa+\frac{2}{\kappa-ik}\right| .
\]

The first term is the estimate. The others amount to a length of order \(1/\kappa=0.195\) nm and do not grow with \(d\). To evaluate them, use \(2/(\kappa-ik)=2(\kappa+ik)/(\kappa^2+k^2)\) and \(\kappa^2/(\kappa^2+k^2)=\phi/V_0\). For \(E=5\) eV and \(V_0=6\) eV the real part of the length is \(1-0.195(1-2/6)=0.870\) nm. The imaginary part is \(2(0.195)\sqrt5/6=0.145\) nm. The modulus is 0.882 nm, and

\[
\tau_s=0.882\times1.686\ \text{fs}=1.49\ \text{fs},
\]

12% below the estimate. For \(E=1\) eV at the same \(\phi\), the real part is 1 nm and the imaginary part 0.195 nm, giving 1.72 fs. Numerical derivatives of the fully matched amplitude give the same 1.49 and 1.72 fs.

This is where spin enters the simple model. In a ferromagnetic electrode the two spin channels share a Fermi level but have different band bottoms, hence different \(E\) at equal \(\phi\). Julliere's model describes the magnetoresistance through electrode polarizations and contains no barrier width or height, so it offers no such time. Here the leading time is common to both spins, and the difference arises at the faces. The energies 5 and 1 eV are round stand-ins for the two channels.

## A different clock gives a different time

The group delay asks how the phase of \(t\) changes with energy at fixed \(V_0\). From the opaque amplitude,

\[
\arg t=-\frac\pi2+2\arctan u,\qquad u=\frac k\kappa=\sqrt{\frac{E}{V_0-E}} .
\]

Since \(du/dE=V_0/(2u\phi^2)\) and \(1+u^2=V_0/\phi\), the derivative of \(\arctan u\) is \(1/(2u\phi)=1/(2\sqrt{E\phi})\). Therefore

\[
\tau_g=\hbar\frac{\partial\arg t}{\partial E}=\frac{\hbar}{\sqrt{E\phi}} .
\]

For \(E=5\) eV this is 0.29 fs, for 1 nm and for 2 nm alike. The width has dropped out, because it affects the size of the opaque amplitude but not its phase. Dividing \(d\) by \(\tau_g\) would give a speed that grows without limit in this model, so \(\tau_g\) cannot be read as a transit time. It concerns the phase of a transmitted packet, whereas \(\tau\) concerns sensitivity to the barrier. A quoted tunnelling time needs its clock stated.

## Barriers that are not rectangular

For a smoothly varying height \(\phi(x)\), the leading amplitude is \(\exp(-\int\kappa\,dx)\). Raising the whole barrier then gives

\[
\tau=\hbar\frac{\partial}{\partial V}\int\kappa(x)\,dx=\int\frac{m\,dx}{\hbar\kappa(x)} .
\]

Moving end points add nothing, since \(\kappa=0\) at a turning point; abrupt faces do not move. Low parts of the barrier count most.

A bias \(U\) across the barrier gives \(\phi(x)=\phi-eUx/d\). With \(q=eU/\phi<1\),

\[
\frac{\tau_U}{\tau}=\int_0^1\frac{dy}{\sqrt{1-qy}}=\frac2q\left(1-\sqrt{1-q}\right).
\]

At 0.5 V this is \(4(1-0.707)=1.17\), so \(\tau_U=1.98\) fs.

Metal electrodes also round the barrier through image charges. An electron at \(x\) between two metal planes has like images at distances \(2nd\) and opposite images at distances \(|2x-2nd|\). With the factor one half for induced charge, its energy is

\[
W=\frac{e^2}{8\pi\varepsilon}\left[\sum_{n\ge1}\frac1{nd}-\frac1{2x}
-\frac12\sum_{n\ge1}\left(\frac1{nd-x}+\frac1{nd+x}\right)\right],
\]

where the sums are combined term by term. In the middle the bracket becomes \(-(2/d)(1-\tfrac12+\tfrac13-\dots)=-(2\ln2)/d\), so \(W=-e^2\ln2/(4\pi\varepsilon d)\). For a relative permittivity of 3 this lowers the top from 1 to 0.67 eV. The classically forbidden width shrinks to 0.76 nm. The narrower barrier shortens the time and the lower one lengthens it; the second effect wins here, and the integral gives 2.06 fs. This value and the bias value are leading terms, to be compared with 1.69 fs. With the matching at the faces included and \(E=5\) eV, the response time is 1.65 fs with the bias and about 1.7 fs with the image energy cut off at the band bottom, against 1.49 fs for the flat barrier.

## Beside a real magnetic junction

The example resembles a CoFeB/MgO/CoFeB memory junction, where an oxide about 1 nm thick is typical. Heights fitted to current-voltage curves depend on the fitting model and the oxide, and are often below 1 eV, so the chosen height is on the high side for such fits. Lowering \(\phi\) to 0.4 eV alone would raise the leading estimate to \(1.69/\sqrt{0.4}=2.7\) fs; the face terms are larger for this less opaque barrier and bring the time to 2.0 fs for \(E=5\) eV. The free mass is another assumption that fails in an oxide. A rough effective mass of \(0.4m\) multiplies the leading estimate by \(\sqrt{0.4}\), giving 1.07 fs, a reduction of 37%. Crystalline MgO also filters electrons by the symmetry of their Bloch states, which this model leaves out.

The other corrections, each applied alone to the 1.69 fs estimate, are smaller:

- **Band gap.** Near a gap \(E_g\), a two-band form is \(\kappa^2=(2m/\hbar^2)\phi(1-\phi/E_g)\). Then \(\hbar d\,\partial\kappa/\partial\phi=\tau(1-2\phi/E_g)/\sqrt{1-\phi/E_g}\). With a rough gap of 8 eV this is 1.35 fs. Combined with the mass of \(0.4m\), it gives \(1.35\times0.632=0.85\) fs.
- **Oblique incidence.** At fixed total energy, transverse energy \(E_\perp\) raises the effective height to \(\phi+E_\perp\). Weighting free-electron directions by \(e^{-2\kappa d}\) gives a mean \(E_\perp\) of about 0.2 eV and a mean time of 1.54 fs.
- **Temperature.** At 400 K, \(k_BT=0.034\) eV. An electron higher by this amount has \(\tau=1.72\) fs, a change of 2%.

The 0.5 V bias corresponds to 5 MV/cm, half of a rough breakdown field of 10 MV/cm. For heights of about 0.4 to 1 eV the result is thus a scale of roughly one to three femtoseconds, not a material constant to three digits. The range assumes that the electron's energy lies near a band edge of the oxide. The two-band factor \(1-2\phi/E_g\) vanishes at mid-gap, so an energy deep in the gap gives a much shorter time: with \(E_g=8\) eV and a mass of \(0.4m\) the leading term is 0.20 fs at \(\phi=3\) eV, and at \(\phi=4\) eV it vanishes and only the face terms remain.

That scale is enough to sort the surrounding motions. For a lattice vibration of roughly 0.08 eV, \(\omega\tau=0.2\): the ions go through only about 3% of a vibration cycle during the response time. For a bulk metal plasmon of roughly 10 eV, \(\omega\tau=26\). The image charge is carried by interface modes, which lie lower: for a free-electron metal and a permittivity of 3 they are at 5 eV for short wavelengths and at 3.7 eV on the lower branch at wave number \(1/d\), so \(\omega\tau\) is about 9 to 13. For a time of 1.7 fs the electrode charge can still follow; for the much shorter mid-gap times this is no longer assured. Slow ions and fast electrons together support, as a scale argument, using an electronic rather than a static permittivity in the image energy. A magnetization precessing at 10 GHz turns by \(10^{-4}\) rad in the same time. For tunnelling, the magnetic configuration is effectively frozen, and the speed of such a memory is not set by the barrier's response time. The numerical output below lists the values to more digits.

## Table of computed values

```
barrier width d = 1.0 nm
height above electron energy phi = 1.0 eV
incident energies = 5.0 and 1.0 eV
hbar^2/2m = 0.038100 eV nm^2
hbar = 0.658212 eV fs
kappa = 5.1232 1/nm
kappa d = 5.1232
speed hbar kappa/m = 0.5931 nm/fs
traversal time tau = 1.6861 fs
tau in atomic units = 69.70
crossover energy hbar/tau = 0.3904 eV
transmission probability at 5 eV = 7.886e-05
tau if V0 = 1 eV, E = 0.5 eV: 2.384 fs
-- response time with both faces --
incident 5 eV: 1.4870 fs
incident 1 eV: 1.7178 fs
opaque formula, 5 eV: 1.4870 fs
opaque formula, 1 eV: 1.7179 fs
slow modulation, 5 eV: 1.4870 fs
growth from 2 to 3 nm: 1.6861 fs
group delay 5 eV, 1 nm: 0.2942 fs
group delay 5 eV, 2 nm: 0.2944 fs
group delay opaque limit: 0.2944 fs
-- sideband asymmetry, 4 nm, 5 eV --
tau at 4 nm = 6.7443 fs
omega tau 0.25: computed 0.2442, tanh 0.2449
omega tau 0.50: computed 0.4613, tanh 0.4621
omega tau 1.00: computed 0.7622, tanh 0.7616
omega tau 1.50: computed 0.9070, tanh 0.9051
1 nm, omega tau 1: computed 0.7467
-- neglected effects, rough inputs --
mass 0.4 m: tau = 1.066 fs
two-band, gap 8 eV: tau = 1.352 fs
image force, permittivity 3: tau = 2.060 fs
  barrier peak left = 0.667 eV
  barrier width left = 0.759 nm
bias 0.5 V: tau = 1.975 fs
  field = 5.0 MV/cm
  field/breakdown field (10 MV/cm) = 0.50
oblique incidence: mean tau = 1.536 fs
  mean transverse energy = 0.235 eV
kT at 400 K = 0.0345 eV
electron kT higher: tau = 1.716 fs
-- omega tau of other motions, rough inputs --
lattice vibration 0.08 eV: 0.205
metal plasmon 10 eV: 25.6
precession 10 GHz: 1.06e-04
```
